# Polaron Splitting of a Quantum-Dot p Level by One Optical Phonon

## Problem

One electron sits in a quantum dot. Its s level is the zero of energy, and a p level lies $\Delta=40$ meV above it. The optical phonons of the crystal all have the energy $\hbar\omega=36$ meV. The electron–phonon interaction $V$ links the p level without phonons, $|p,0\rangle$, to the s level with one phonon, $|s,1\rangle$, with the full matrix element $g=\langle s,1|V|p,0\rangle=5$ meV.

(a) There are many phonon modes. Show that a single one-phonon state couples to $|p,0\rangle$.

(b) Keep these two states, and find the energies, the splitting and the composition of the mixed states (polarons). Compare with perturbation theory.

(c) The electron is placed in p at $t=0$. What happens, and what changes if the phonon has a lifetime of 5 ps?

(d) Is 5 meV a reasonable coupling for an InAs dot in GaAs?

(e) How far do the neglected states and effects move the splitting?

## Solution

### (a) From many modes to one

Write the interaction as

$$V=\sum_{\mathbf q}\left(M_q e^{i\mathbf q\cdot\mathbf r}a_{\mathbf q}+M_q^*e^{-i\mathbf q\cdot\mathbf r}a_{\mathbf q}^\dagger\right).$$

Acting on $|p,0\rangle$, its creation part leads to the states $|s,1_{\mathbf q}\rangle$ with amplitudes

$$g_{\mathbf q}=M_q^*\langle s|e^{-i\mathbf q\cdot\mathbf r}|p\rangle .$$

Define

$$g^2=\sum_{\mathbf q}|g_{\mathbf q}|^2,\qquad |s,1\rangle=\frac1g\sum_{\mathbf q}g_{\mathbf q}|s,1_{\mathbf q}\rangle .$$

The second state is normalised, and the part of $V|p,0\rangle$ in the space of s plus one phonon is $g|s,1\rangle$. Any one-phonon state orthogonal to $|s,1\rangle$ therefore has zero matrix element with $|p,0\rangle$. Because all phonons have the same energy, $|s,1\rangle$ and its orthogonal partners are all eigenstates of the uncoupled Hamiltonian at $\hbar\omega$. The partners stay there, and a two-state problem remains.

A circular dot has two p levels, $p_x$ and $p_y$. Their collective phonons are orthogonal, since the overlap sum contains $q_xq_y$ and cancels between $q_x$ and $-q_x$. Each p level then has its own copy of the same problem.

### (b) Diagonalisation

In the basis $|p,0\rangle,\,|s,1\rangle$,

$$H=\begin{pmatrix}\Delta&g\\ g&\hbar\omega\end{pmatrix}.$$

Setting $\det(H-E)=0$ gives

$$(\Delta-E)(\hbar\omega-E)-g^2=0
\;\Rightarrow\;
E^2-(\Delta+\hbar\omega)E+\Delta\hbar\omega-g^2=0 .$$

The discriminant is $(\Delta+\hbar\omega)^2-4\Delta\hbar\omega+4g^2=(\Delta-\hbar\omega)^2+4g^2$. With the detuning $\delta=\Delta-\hbar\omega$,

$$E_\pm=\frac{\Delta+\hbar\omega}{2}\pm\frac{\Omega}{2},\qquad \Omega=\sqrt{\delta^2+4g^2}.$$

Here $\Omega$ is an energy. For $\delta=4$ meV,

$$\Omega=\sqrt{4^2+4\cdot5^2}=\sqrt{116}=10.77\ \text{meV},$$

$$E_-=38-5.385=32.6\ \text{meV},\qquad E_+=38+5.385=43.4\ \text{meV}.$$

The splitting is **10.8 meV**, compared with 4 meV without coupling.

**Composition.** Let an eigenstate be $\alpha|p,0\rangle+\beta|s,1\rangle$. The first row of the eigenvalue equation gives $\beta/\alpha=(E-\Delta)/g$. For the upper state $E_+-\Delta=(\Omega-\delta)/2$, so

$$\alpha_+^2=\frac{1}{1+(\Omega-\delta)^2/4g^2}.$$

Since $4g^2=\Omega^2-\delta^2=(\Omega-\delta)(\Omega+\delta)$, the fraction in the denominator equals $(\Omega-\delta)/(\Omega+\delta)$, and

$$\alpha_+^2=\frac{\Omega+\delta}{2\Omega}=\frac12\left(1+\frac{\delta}{\Omega}\right)=0.686,\qquad \alpha_-^2=1-\alpha_+^2=0.314 .$$

The second relation holds because the eigenvectors form an orthonormal basis. For $g>0$, $\alpha$ and $\beta$ have equal signs in the upper state and opposite signs in the lower one.

These weights can be seen in light absorption. The electron's dipole operator does not change the phonon number, so from $|s,0\rangle$ it reaches a polaron through the $|p,0\rangle$ component. The squared dipole matrix elements of the two lines stand in the ratio $0.314:0.686$, and the upper line is the stronger.

**Two limits.** At resonance, $\delta=0$, the splitting takes its smallest value as a function of $\Delta$ at fixed $g$, namely $2g=10$ meV, and both states are half electronic excitation and half phonon. The levels avoid crossing. In the opposite limit $\delta\gg2g$,

$$\Omega=\delta\sqrt{1+\frac{4g^2}{\delta^2}}\simeq\delta+\frac{2g^2}{\delta},\qquad E_+-\Delta=\frac{\Omega-\delta}{2}\simeq\frac{g^2}{\delta},$$

which is the result of second-order perturbation theory. The present dot is far from this limit, because $2g/\delta=2.5$. Perturbation theory would give an upward shift of $25/4=6.25$ meV, while diagonalisation gives $43.385-40=3.385$ meV.

### (c) Time evolution and phonon decay

The initial state is $|p,0\rangle=\alpha_+|+\rangle+\alpha_-|-\rangle$, with real coefficients. The amplitude for finding it again at time $t$ is

$$A(t)=\alpha_+^2e^{-iE_+t/\hbar}+\alpha_-^2e^{-iE_-t/\hbar}.$$

Its squared modulus is

$$P_p(t)=\alpha_+^4+\alpha_-^4+2\alpha_+^2\alpha_-^2\cos\frac{\Omega t}{\hbar}.$$

Use $\alpha_+^4+\alpha_-^4=1-2\alpha_+^2\alpha_-^2$ and $1-\cos\theta=2\sin^2(\theta/2)$:

$$P_p(t)=1-4\alpha_+^2\alpha_-^2\sin^2\frac{\Omega t}{2\hbar}
=1-\frac{4g^2}{\Omega^2}\sin^2\frac{\Omega t}{2\hbar}.$$

The last form follows from $4\alpha_+^2\alpha_-^2=1-\delta^2/\Omega^2$. The electron leaves p with a probability of at most $100/116=0.862$ and returns after the period $2\pi\hbar/\Omega=0.384$ ps. There is no irreversible relaxation: the phonon modes, however many, act through one state and not through a continuum of energies.

Relaxation appears when the phonon itself can decay into other lattice vibrations. If its population falls with lifetime $\tau$, its amplitude falls as $e^{-t/2\tau}$. This is described by replacing $\hbar\omega$ with $\hbar\omega-i\Gamma/2$, where $\Gamma=\hbar/\tau=0.132$ meV for $\tau=5$ ps. Since $\Gamma\ll\Omega$, first-order perturbation theory in $\Gamma$ applies. Each polaron acquires the width

$$\Gamma_\pm=(1-\alpha_\pm^2)\,\Gamma,$$

that is, its phonon weight times the phonon width. The lower polaron has a width of 0.090 meV and a lifetime of $5/0.686=7.3$ ps. The upper one has 0.041 meV and $5/0.314=15.9$ ps. These values assume that the phonon decay rate is the same at both polaron energies as at 36 meV. In a real crystal the rate depends on energy, which can change both lifetimes and even reverse their order. These widths are far below 10.8 meV, so phonon decay alone does not hide the splitting.

### (d) The size of the coupling

**Strength per mode.** The constant $M_q$ follows from an energy balance. Take a fixed charge distribution with Fourier components $e\rho_{\mathbf q}$ in a crystal of volume $\mathcal V$. Its electrostatic energy is $\sum_q e^2|\rho_{\mathbf q}|^2/(2\varepsilon_0\varepsilon \mathcal V q^2)$. The dielectric constant $\varepsilon$ is $\varepsilon_\infty$ if the ions are held still and $\varepsilon_s$ if they relax. In the phonon description, relaxation displaces each oscillator and lowers the energy by $|M_q|^2|\rho_{\mathbf q}|^2/\hbar\omega$. Equating the two gains gives the Fröhlich coupling

$$|M_q|^2=\frac{K}{\mathcal Vq^2},\qquad K=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

**Form factor.** Model the dot as an oscillator with $\psi_s\propto\exp[-(x^2+y^2)/2l^2-z^2/2l_z^2]$ and $\psi_p=(\sqrt2\,x/l)\psi_s$. The Gaussian integral is

$$F_{ss}=\langle s|e^{i\mathbf q\cdot\mathbf r}|s\rangle=\exp\left[-\frac{(q_x^2+q_y^2)l^2+q_z^2l_z^2}{4}\right].$$

A factor $x$ under the integral is produced by $-i\,\partial/\partial q_x$, so

$$F_{sp}=\frac{\sqrt2}{l}\left(-i\frac{\partial F_{ss}}{\partial q_x}\right)=\frac{iq_xl}{\sqrt2}F_{ss}.$$

Replacing the sum over $\mathbf q$ by $\mathcal V\int d^3q/(2\pi)^3$,

$$g^2=K\int\frac{d^3q}{(2\pi)^3}\,\frac{q_x^2l^2}{2q^2}\,F_{ss}^2 .$$

For a spherical dot, $l_z=l$, the angular integral of $q_x^2/q^2$ is $4\pi/3$, and $\int_0^\infty q^2e^{-q^2l^2/2}dq=\sqrt{\pi/2}/l^3$. Then

$$g^2=\frac{K}{8\pi^3}\cdot\frac{l^2}{2}\cdot\frac{4\pi}{3}\cdot\frac{\sqrt{\pi/2}}{l^3}=\frac{K}{12\pi^2l}\sqrt{\frac{\pi}{2}} .$$

In this model a smaller spherical dot couples more strongly, as $g\propto l^{-1/2}$.

**Numbers.** For a flat dot the integral is done numerically. Rough typical inputs are an effective mass $m$ of 0.067 electron masses, $\varepsilon_\infty=10.9$, $\varepsilon_s=12.9$ and $l_z=2$ nm. The oscillator spacing fixes $l=\hbar/\sqrt{m\Delta}=5.33$ nm. The mass and dielectric constants are those of bulk GaAs. The result is $g=3.8$ meV; a mass of 0.04 would lower it to 3.5 meV. The assumed height matters as much: $l_z=1$ nm gives 4.2 meV and $l_z=3$ nm gives 3.5 meV, or 3.3 meV together with the lighter mass. The given 5 meV is therefore of the right order, though about 30% above this estimate. With $g=3.81$ meV and the same detuning, the splitting would be $\sqrt{16+4\cdot3.81^2}=8.6$ meV.

### (e) What the two-state model leaves out

**Counter-rotating terms.** For real wave functions $\langle p|e^{-i\mathbf q\cdot\mathbf r}|s\rangle=\langle s|e^{-i\mathbf q\cdot\mathbf r}|p\rangle$, so the same collective phonon can also be created while the electron goes from s up to p. This couples $|s,1\rangle$ to $|p,2\rangle$. The matrix element is $\sqrt2\,g$, because a second phonon enters an occupied mode, and the energy gap is $\Delta+\hbar\omega=76$ meV. The second-order shift of $|s,1\rangle$ is $-2\cdot25/76=-0.66$ meV. The detuning grows to 4.66 meV, and the splitting to $\sqrt{4.66^2+100}=11.03$ meV. Diagonalisation with many phonons gives 10.99 meV.

**Diagonal coupling.** The electron also polarises the lattice while it stays in one level. Two derivatives of $F_{ss}$ give the p form factor:

$$F_{pp}=\frac{2}{l^2}\left(-\frac{\partial^2F_{ss}}{\partial q_x^2}\right)=\left(1-\frac{q_x^2l^2}{2}\right)F_{ss}.$$

With one electron present, the coupling through $F_{ss}$ can be taken as common to both levels, leaving $F_{pp}-F_{ss}$ for p. The common part is removed by moving every oscillator to its new equilibrium. This leaves the s–p coupling unchanged, because $F_{ss}$ is even in $\mathbf q$ and $F_{sp}$ is odd. In the displaced lattice the p level is raised by

$$\frac{2}{\hbar\omega}\sum_{\mathbf q}|M_q|^2F_{ss}(F_{ss}-F_{pp})=\frac{2}{\hbar\omega}\sum_{\mathbf q}|M_q|^2|F_{sp}|^2=\frac{2g^2}{\hbar\omega}=1.39\ \text{meV}.$$

The remaining coupling acts on p alone, through one even collective mode of strength $d$, where $d^2=\sum_q|M_q|^2(F_{pp}-F_{ss})^2$. For the flat dot, scaled to $g=5$ meV, $d=5.00$ meV. Its near equality with $g$ belongs to this shape and is no identity: for a spherical dot the same integrals give $d^2/g^2=9/10$. This mode lowers p by $d^2/\hbar\omega=0.69$ meV.

Together with the counter-rotating shift, the detuning becomes $4+1.39-0.69+0.66\simeq5.35$ meV (summed before the terms are rounded), and the splitting 11.34 meV. Diagonalising the two-mode model gives 11.21 meV. Most of the difference has a simple origin. The lattice around p is displaced relative to that around s, which reduces $g$ by the overlap factor $\exp[-d^2/2(\hbar\omega)^2]=0.990$. This lowers the estimate to 11.26 meV.

**Further levels.** The second p level and the d levels, placed one further spacing above p, also contribute through virtual phonon emission. Each intermediate state shifts a basis state by minus its squared matrix element divided by the energy gap. Summed over s, p and d levels, but without the direct coupling of the pair, the shifts are $-3.52$ meV for $|p,0\rangle$ and $-4.65$ meV for $|s,1\rangle$. They are large but mostly common to both states, and the splitting feels their difference:

$$\delta'=4-3.52+4.65=5.13\ \text{meV},\qquad \Omega'=\sqrt{5.13^2+100}=11.24\ \text{meV}.$$

This is an estimate. Higher orders in the coupling, which also reduce $g$, lower this splitting by about 0.2 meV, and shells above d change it by about 0.1 meV or less. The rise above the two-state value is therefore roughly 0.3 meV. The second-order sum includes the effects of the two preceding paragraphs and must not be added to them. It also assumes that 40 meV is the spacing before any phonon coupling. If the quoted spacing already contains the diagonal shifts, they must not be counted again.

**Shape, dispersion and temperature.** The other effects are sized one at a time from the two-state model, with $g$ fixed at 5 meV.

- An elongated dot separates its two p levels. If they lie at 38 and 42 meV, their splittings are 10.20 and 11.66 meV.
- If the phonon energy falls by about 6 meV towards the zone edge, the splitting changes from 10.770 to 10.778 meV. The form factor suppresses the short waves for which the fall is large.
- In thermal equilibrium the uncoupled mode holds $n$ phonons with probability proportional to $e^{-n\hbar\omega/k_BT}$. The chance of at least one phonon is therefore $e^{-\hbar\omega/k_BT}$, which is 0.0044 at 77 K and 0.25 at 300 K. With one phonon already present in the collective mode of the same p level, the pair is $|p,1\rangle$ and $|s,2\rangle$. The matrix element is $\sqrt2\,g$ and the splitting $\sqrt{16+8\cdot25}=14.7$ meV. In a circular dot the phonon may instead be in the mode of the other p level. Then $|p_x,1_y\rangle$ and $|p_y,1_x\rangle$ both couple to $|s,1_x1_y\rangle$ with strength $g$. Their sum gives the same splitting, while their difference stays at $\Delta+\hbar\omega$ as a third level. These values hold for a dot with s and p levels alone. The d levels, one spacing above p at 80 meV, lie only 4 meV from $|p,1\rangle$ at 76 meV, and in the oscillator dot $|p_x,1_x\rangle$ couples to them directly with about 3.7 meV in total. They are then resonant, not virtual, and the pair breaks into three or more mixed levels, so 14.7 meV is not the splitting of a dot with bound d levels. At room temperature a single pair of lines is thus no longer an adequate description, even before other broadening is considered.

**The real case.** The parameters lie in the regime of InAs dots in GaAs that hold one electron: a level spacing of some tens of meV and a polar optical phonon near 36 meV. Real dots depart from the model through their shape, strain, alloying and interface phonons. The last three are not sized here. Of the effects that are sized, the uncertainty in $g$ matters most at low temperature: the oscillator estimate lowers the splitting from 10.8 to 8.6 meV, whereas the virtual levels raise it by only a few tenths of a meV at fixed $g$. In a neutral electron–hole pair the hole's form factor is subtracted from both $F_{ss}$ and $F_{pp}$. If the hole stays in its level, this leaves $d$ unchanged but alters the static shift $2g^2/\hbar\omega$, so the corrected splittings above should not be carried over. The value 10.8 meV is the solution of the stated two-state problem. For a real dot with the same detuning at low temperature, the range of $g$ found in (d) indicates a splitting of roughly 8 to 11 meV.

The numerical output below lists the inputs and the main results.

## Table of computed values

```
s-p spacing: 40.0 meV
phonon energy: 36.0 meV
coupling g: 5.0 meV
detuning: 4.0 meV
mean energy: 38.0 meV
lower polaron energy: 32.615 meV
upper polaron energy: 43.385 meV
polaron splitting: 10.770 meV
p weight, lower polaron: 0.314
p weight, upper polaron: 0.686
upward shift of p-like state: 3.385 meV
second-order perturbation shift: 6.250 meV
minimum splitting, at resonance: 10.000 meV
oscillation period: 0.384 ps
largest probability of leaving p: 0.862
Rough material inputs and coupling estimate
effective mass / electron mass: 0.067
high-frequency dielectric constant: 10.9
static dielectric constant: 12.9
in-plane oscillator length: 5.33 nm
vertical oscillator length: 2.0 nm
Froehlich estimate of g: 3.81 meV
Size of neglected effects
splitting with counter-rotating terms: 10.99 meV
diagonal coupling difference p minus s: 5.00 meV
splitting with diagonal coupling too: 11.21 meV
second-order estimate of the same: 11.34 meV
p,0 shift from virtual s,p,d levels: -3.52 meV
s,1 shift from virtual s,p,d levels: -4.65 meV
detuning with virtual levels: 5.13 meV
splitting with virtual levels: 11.24 meV
zone-edge phonon drop (rough): 6.0 meV
lattice constant (rough): 0.565 nm
splitting with phonon dispersion: 10.778 meV
splitting if p spacing is 38 meV: 10.20 meV
splitting if p spacing is 42 meV: 11.66 meV
chance of a phonon in the mode at 77 K: 0.0044
chance of a phonon in the mode at 300 K: 0.2484
splitting with one phonon present: 14.70 meV
phonon lifetime (rough): 5.0 ps
phonon width: 0.132 meV
lower polaron width: 0.090 meV
upper polaron width: 0.041 meV
lower polaron lifetime: 7.3 ps
upper polaron lifetime: 15.9 ps
```
